# Read's Fractional Occupation of Acceptor Sites on a Charged Dislocation: a program that tests the result

```python
"""
Read's occupation of acceptor sites on a dislocation in an n-type semiconductor.

Result under test: the energy per site
    Omega(f) = -f*Delta + f*E_s(f)
is least when
    Delta = E0*f*(3*ln(f/f_c) + 2*gamma - 2*ln 2),
solved by f = f_star*exp(W(Delta/(3*E0*f_star))), W = Lambert function.

f      occupied fraction of sites     c      site spacing (nm)
Delta  bulk Fermi level minus flat-band acceptor level (eV)
E0     e^2/(4 pi eps c) (eV)          N      net donor density (nm^-3)
f_c    c*(pi*N)**(1/3)                f_star f_c*exp(2*(ln 2 - gamma)/3)
a      electron spacing c/f           R      radius of the depleted cylinder
E_s    electrostatic energy per captured electron
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import minimize, minimize_scalar
from scipy.signal import lfilter
from scipy.special import lambertw

gamma = np.euler_gamma
ln2 = np.log(2.0)

# Rough typical values for a dislocation in lightly doped n-type silicon
c = 0.384               # nm
eps_r = 11.7
N_cm3 = 1.0e15          # cm^-3
N = N_cm3 * 1e-21       # nm^-3
level_depth = 0.40      # eV, acceptor level below the conduction band
donor_depth = 0.045     # eV, donor level below the conduction band
dos_mass = 1.08         # density-of-states mass / electron mass
gap = 1.17              # eV, low-temperature band gap

coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9   # eV nm
E0 = coulomb / c
f_c = c * (np.pi * N) ** (1 / 3)
f_star = f_c * np.exp(2 * (ln2 - gamma) / 3)


def thermal_energy(T):
    return const.k * T / const.e


def band_density(T):
    """Effective density of conduction states, cm^-3."""
    x = 2 * np.pi * dos_mass * const.m_e * const.k * T / const.h ** 2
    return 2 * x ** 1.5 * 1e-6


def bulk_carriers(T):
    """Free electrons in cm^-3 with donor spin degeneracy two."""
    K = band_density(T) / 2 * np.exp(-donor_depth / thermal_energy(T))
    return 2 * N_cm3 / (1 + np.sqrt(1 + 4 * N_cm3 / K))


def fermi_depth(T):
    return thermal_energy(T) * np.log(band_density(T) / bulk_carriers(T))


def radius(f):
    return np.sqrt(f / (np.pi * c * N))


def read_fraction(delta):
    return f_star * np.exp(lambertw(delta / (3 * E0 * f_star)).real)


def E_s(f):
    return E0 * f * (1.5 * np.log(f / f_c) + gamma - ln2 - 0.75)


# ---- Electrostatics from the definition: point row in a uniform cylinder ----
n_side = 20000
harmonic = np.sum(1.0 / np.arange(1, n_side + 1))


def disk_pair_density(t):
    """Density of the distance t between random points of a unit disk."""
    return 4 * t / np.pi * (np.arccos(t / 2) - t / 2 * np.sqrt(1 - t * t / 4))


assert abs(quad(disk_pair_density, 0, 2)[0] - 1) < 1e-7


def direct_terms(f):
    """Electron-electron, electron-background, background-background (eV)."""
    a, R = c / f, radius(f)
    L = (n_side + 0.5) * a
    scale = coulomb / a
    eb = quad(lambda t: 4 * t * np.arcsinh(L / (R * t)), 0, 1)[0]
    bb = quad(lambda t: disk_pair_density(t) * np.arcsinh(L / (R * t)), 0, 2)[0]
    return scale * harmonic, -scale * eb, scale * bb


def direct_energy(f):
    return sum(direct_terms(f))


for f_test in (0.02, 0.1, 0.4):
    assert abs(direct_energy(f_test) / E_s(f_test) - 1) < 1e-4

# ---- Minimization of the directly computed energy ----
T = 100.0
kT = thermal_energy(T)
delta = level_depth - fermi_depth(T)
f = read_fraction(delta)


def direct_omega(x):
    return -x * delta + x * direct_energy(x)


best = minimize_scalar(direct_omega, bounds=(f_c, 0.9), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x / f - 1) < 1e-4
omega_min = -f * delta / 2 - 0.75 * E0 * f ** 2
assert abs(best.fun / omega_min - 1) < 1e-4
scan = [direct_omega(x) for x in np.geomspace(1e-4, 1.0, 60)]
assert min(scan) >= best.fun - 1e-9

# Marginal repulsion = potential energy at an occupied site + E0*f
h = 1e-3 * f
slope = ((f + h) * direct_energy(f + h) - (f - h) * direct_energy(f - h)) / (2 * h)
ee, eb, bb = direct_terms(f)
site_energy = 2 * ee + eb
assert abs(slope - site_energy - E0 * f) < 1e-3 * E0 * f
assert abs(slope / delta - 1) < 1e-4


# ---- Soft edge of the depleted cylinder: Poisson-Boltzmann equation ----
def edge_shift(strength):
    """Rise of core energy over sharp depletion, in kT.
    strength = coulomb/(a*kT); lengths are in Debye lengths."""
    R = 2 * np.sqrt(strength)
    x = np.linspace(np.log(1e-3), np.log(R + 12), 400)

    def sharp(r):
        s = np.minimum(r / R, 1.0)
        return strength * (-2 * np.log(s) - 1 + s * s)

    def rhs(x, y):
        carriers = np.exp(-np.clip(y[0], -5, None))
        return np.vstack([y[1], np.exp(2 * x) * (1 - carriers)])

    def ends(left, right):
        return np.array([left[1] + 2 * strength, right[0]])

    u = sharp(np.exp(x))
    sol = solve_bvp(rhs, ends, x, np.vstack([u, np.gradient(u, x)]),
                    tol=1e-6, max_nodes=20000)
    assert sol.status == 0
    return sol.y[0, 0] - sharp(np.exp(x[0]))


weak = 0.01
assert abs(edge_shift(weak) - weak * (1 - 2 * gamma - np.log(weak))) < 3e-4
shift = edge_shift(E0 * f / kT)
assert 0 < shift < 1

# ---- Thermal disorder: independent gaps g between occupied sites ----
gaps = np.arange(1, 1206)


def correlation_sum(p):
    """Sum over n of (pair probability - mean occupation)/n, and occupation.
    The last term has half weight, which cancels the leading end error."""
    occupation = 1 / np.sum(gaps * p)
    impulse = np.zeros(len(gaps) + 1)
    impulse[0] = 1
    pair = lfilter(np.r_[0, p], np.r_[1, -p], impulse)[1:]
    terms = (pair - occupation) / gaps
    return np.sum(terms) - terms[-1] / 2, occupation


ordered = np.where(gaps == 10, 1.0, 0.0)
assert abs(correlation_sum(ordered)[0] + 0.1 * np.log(10)) < 1e-5


def smooth_repulsion(x):
    """Repulsion per electron for random occupation of the sites."""
    return E0 * x * (np.log(radius(x) / (2 * c)) + gamma - 0.75)


def gap_state(log_parameters, delta_T, kT_T):
    A, B = np.exp(log_parameters)
    w = -A / gaps - B * gaps
    p = np.exp(w - w.max())
    p /= p.sum()
    corr, x = correlation_sum(p)
    entropy = -np.sum(p * np.log(p + 1e-300))
    omega = x * (-delta_T + kT_T + E0 * corr + smooth_repulsion(x)
                 - kT_T * entropy)
    return omega, x


def thermal_comparison(T):
    k = thermal_energy(T)
    d = level_depth - fermi_depth(T)
    f_read = read_fraction(d)
    f_ord = read_fraction(d - k)
    omega_ord = f_ord * (-d + k + E_s(f_ord))

    def random_omega(x):
        mixing = x * np.log(x) + (1 - x) * np.log(1 - x)
        return x * (-d + k + smooth_repulsion(x)) + k * mixing

    rnd = minimize_scalar(random_omega, bounds=(1e-3, 0.9), method="bounded",
                          options={"xatol": 1e-9})
    start = np.log([E0 / k, E0 / k * f_read ** 2])
    opt = minimize(lambda q: gap_state(q, d, k)[0], start, method="Nelder-Mead",
                   options={"xatol": 1e-5, "fatol": 1e-10, "maxiter": 600})
    assert opt.success
    omega_gap, f_gap = gap_state(opt.x, d, k)
    assert omega_gap <= rnd.fun + 1e-7
    return d, f_read, omega_ord, rnd.x, rnd.fun, f_gap, omega_gap


cold = thermal_comparison(100.0)
warm = thermal_comparison(300.0)
assert abs(cold[5] / f - 1) < 0.15

# Extra repulsion because electrons must sit on integer sites
n = np.arange(1, 20001)
m = np.floor(n / f)
part = n / f - m
site_excess = E0 * np.sum((1 - part) / m + part / (m + 1) - f / n)

a, R = c / f, radius(f)
print(f"site spacing c = {c:.3f} nm; relative permittivity = {eps_r:.1f}")
print(f"net donor density N = {N_cm3:.1e} cm^-3")
print(f"acceptor depth = {level_depth:.2f} eV; donor depth = {donor_depth:.3f} eV")
print(f"density-of-states mass = {dos_mass:.2f} m_e; gap = {gap:.2f} eV")
print(f"temperature = {T:.0f} K; kT = {1e3*kT:.2f} meV")
print(f"band density of states = {band_density(T):.3e} cm^-3")
print(f"Fermi level below conduction band = {fermi_depth(T):.4f} eV")
print(f"Delta = {delta:.4f} eV")
print(f"E0 = {E0:.4f} eV")
print(f"f_c = {f_c:.6f}; f_star = {f_star:.6f}")
print(f"constant 2 gamma - 2 ln 2 = {2*gamma-2*ln2:.4f}")
print(f"Lambert argument = {delta/(3*E0*f_star):.3f}")
print(f"Lambert value W = {np.log(f/f_star):.4f}")
print(f"occupied fraction f, formula = {f:.5f}")
print(f"occupied fraction f, direct minimum = {best.x:.5f}")
print(f"electron spacing a = {a:.3f} nm; cylinder radius R = {R:.1f} nm")
print(f"R/a = {R/a:.2f}")
print(f"E_s, formula = {E_s(f):.5f} eV; direct = {direct_energy(f):.5f} eV")
print(f"Omega minimum, formula = {1e3*omega_min:.4f} meV per site")
print(f"Omega minimum, direct = {1e3*best.fun:.4f} meV per site")
print(f"site potential energy = {site_energy:.5f} eV")
print(f"compression term E0*f = {E0*f:.5f} eV")
print(f"Delta where the continuum formula gives f = 1: {E0*(3*np.log(1/f_c)+2*gamma-2*ln2):.3f} eV")
print(f"cylinder cross-sections add up to the crystal area at {N_cm3*a*1e-7:.2e} lines per cm^2")
print("Neglected effects at 100 K:")
print(f"ionized donor share in bulk = {bulk_carriers(T)/N_cm3:.4f}")
print(f"carriers / band density = {bulk_carriers(T)/band_density(T):.2e}")
print(f"soft-edge shift = {shift:.3f} kT = {1e3*kT*shift:.2f} meV")
print(f"spin term kT ln 2 = {1e3*kT*ln2:.2f} meV")
print(f"integer-site excess = {1e3*site_excess:.3f} meV per electron")
print(f"mean donor spacing N^(-1/3) = {N**(-1/3):.1f} nm")
print(f"field at distance a from line = {20*E0*f/a:.3f} MV/cm")
print(f"Fermi level above valence band at occupied site, own electron excluded = "
      f"{gap-fermi_depth(T)-site_energy:.3f} eV")
for temp, row in ((100, cold), (300, warm)):
    d, fr, oo, fx, ox, fg, og = row
    print(f"{temp} K: Delta = {d:.4f} eV; E0*f/kT = {E0*fr/thermal_energy(temp):.3f}")
    print(f"{temp} K: f Read = {fr:.5f}; random = {fx:.5f}; gap state = {fg:.5f}")
    print(f"{temp} K: gap-state f relative to Read = {100*(fg/fr-1):+.2f} percent")
    print(f"{temp} K: Omega ordered = {1e3*oo:.3f} meV per site")
    print(f"{temp} K: Omega random = {1e3*ox:.3f} meV per site")
    print(f"{temp} K: Omega gap state = {1e3*og:.3f} meV per site")
print("OK")
```

It prints:

```
site spacing c = 0.384 nm; relative permittivity = 11.7
net donor density N = 1.0e+15 cm^-3
acceptor depth = 0.40 eV; donor depth = 0.045 eV
density-of-states mass = 1.08 m_e; gap = 1.17 eV
temperature = 100 K; kT = 8.62 meV
band density of states = 5.420e+18 cm^-3
Fermi level below conduction band = 0.0746 eV
Delta = 0.3254 eV
E0 = 0.3205 eV
f_c = 0.005624; f_star = 0.006076
constant 2 gamma - 2 ln 2 = -0.2319
Lambert argument = 55.694
Lambert value W = 2.9411
occupied fraction f, formula = 0.11506
occupied fraction f, direct minimum = 0.11506
electron spacing a = 3.337 nm; cylinder radius R = 308.8 nm
R/a = 92.53
E_s, formula = 0.13503 eV; direct = 0.13503 eV
Omega minimum, formula = -21.9005 meV per site
Omega minimum, direct = -21.9005 meV per site
site potential energy = 0.28850 eV
compression term E0*f = 0.03688 eV
Delta where the continuum formula gives f = 1: 4.907 eV
cylinder cross-sections add up to the crystal area at 3.34e+08 lines per cm^2
Neglected effects at 100 K:
ionized donor share in bulk = 0.9396
carriers / band density = 1.73e-04
soft-edge shift = 0.812 kT = 7.00 meV
spin term kT ln 2 = 5.97 meV
integer-site excess = 0.128 meV per electron
mean donor spacing N^(-1/3) = 100.0 nm
field at distance a from line = 0.221 MV/cm
Fermi level above valence band at occupied site, own electron excluded = 0.807 eV
100 K: Delta = 0.3254 eV; E0*f/kT = 4.279
100 K: f Read = 0.11506; random = 0.08843; gap state = 0.11341
100 K: gap-state f relative to Read = -1.43 percent
100 K: Omega ordered = -20.919 meV per site
100 K: Omega random = -16.320 meV per site
100 K: Omega gap state = -22.610 meV per site
300 K: Delta = 0.1351 eV; E0*f/kT = 0.756
300 K: f Read = 0.06095; random = 0.05091; gap state = 0.06576
300 K: gap-state f relative to Read = +7.90 percent
300 K: Omega ordered = -3.541 meV per site
300 K: Omega random = -6.264 meV per site
300 K: Omega gap state = -8.291 meV per site
OK
```
